# Length-Extensional Vibration and k31 of a Thin Transversely Poled Bar: a program that tests the result

```python
"""
Length-extensional vibration of a thin, transversely poled piezoelectric bar.
Result under test:
  k31^2/(1-k31^2) = (pi/2)(fa/fr) tan[(pi/2)(fa-fr)/fr]
fr: lowest frequency of infinite admittance (short-circuit mode)
fa: next frequency of zero admittance (open-circuit mode)
k31^2 = d31^2/(s11 eps33), s11 at constant field, eps33 at constant stress.
Axis 1: length, axis 2: width, axis 3: thickness, poling and field.
The independent road is an energy method in Legendre polynomials, built from
the constitutive law; it contains no trigonometric solution.
All quantities are in SI units inside the program.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import epsilon_0, pi
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

# Rough values in the regime of soft lead zirconate titanate
length, width, thick = 20e-3, 3e-3, 0.5e-3
s11, s12, s13 = 16e-12, -5.5e-12, -7e-12
d31, eps_rel, rho = -170e-12, 1700.0, 7700.0
q_mech, tan_diel = 75.0, 0.02
eps33 = eps_rel * epsilon_0


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def coupling_from(f_res, f_anti):
    """k31 from the relation under test."""
    ratio = pi/2 * f_anti/f_res * np.tan(pi/2*(f_anti - f_res)/f_res)
    return np.sqrt(ratio/(1 + ratio))


def admittance(freq, s=s11, eps=eps33, d=d31):
    """Closed-form admittance of the bar; s and eps may be complex."""
    k2 = d**2/(s*eps)
    x = pi*freq*length*np.sqrt(rho*s)
    cap = eps*width*length/thick
    return 2j*pi*freq*cap*(1 - k2 + k2*np.tan(x)/x)


def polynomials(degree):
    """Gauss points, weights, Legendre polynomials and derivatives."""
    points, weights = leg.leggauss(degree + 4)
    values = leg.legvander(points, degree)
    unit = np.eye(degree + 1)
    slopes = np.array([leg.legval(points, leg.legder(row))
                       for row in unit]).T
    return points, weights, values, slopes


def bar_matrices(c, e, density, degree):
    """Stiffness, mass and coupling per unit cross-section."""
    _, wt, val, der = polynomials(degree)
    stiff = c*2/length*(der.T*wt) @ der
    mass = density*length/2*(val.T*wt) @ val
    return stiff, mass, e*(der.T @ wt)


def bar_modes(c, e, eps_clamped, density=rho, degree=20):
    """Short- and open-circuit frequencies; index 0 is rigid motion."""
    stiff, mass, g = bar_matrices(c, e, density, degree)
    stiff_open = stiff + np.outer(g, g)/(eps_clamped*length)
    return [np.sqrt(np.abs(eigh(m, mass, eigvals_only=True)))/(2*pi)
            for m in (stiff, stiff_open)]


def plate_modes(plate_width, deg_x=13, deg_y=5):
    """Resonance and antiresonance with the finite width kept (T3 = 0)."""
    _, wx, px, dx = polynomials(deg_x)
    _, wy, py, dy = polynomials(deg_y)
    dx, dy = dx*2/length, dy*2/plate_width
    odd, even = slice(1, None, 2), slice(0, None, 2)
    u = np.kron(px[:, odd], py[:, even])
    v = np.kron(px[:, even], py[:, odd])
    strain1 = np.hstack([np.kron(dx[:, odd], py[:, even]), 0*v])
    strain2 = np.hstack([0*u, np.kron(px[:, even], dy[:, odd])])
    shear = np.hstack([np.kron(px[:, odd], dy[:, even]),
                       np.kron(dx[:, even], py[:, odd])])
    wt = np.kron(wx, wy)*length*plate_width/4
    c = np.linalg.inv(np.array([[s11, s12], [s12, s11]]))
    c66 = 1/(2*(s11 - s12))

    def overlap(a, b):
        return (a.T*wt) @ b

    stiff = (c[0, 0]*(overlap(strain1, strain1) + overlap(strain2, strain2))
             + c[0, 1]*(overlap(strain1, strain2) + overlap(strain2, strain1))
             + c66*overlap(shear, shear))
    ux, vy = np.hstack([u, 0*v]), np.hstack([0*u, v])
    mass = rho*(overlap(ux, ux) + overlap(vy, vy))
    g = d31/(s11 + s12)*((strain1 + strain2).T @ wt)
    eps_clamped = eps33 - 2*d31**2/(s11 + s12)
    stiff_open = stiff + np.outer(g, g)/(eps_clamped*length*plate_width)
    return [np.sqrt(eigh(m, mass, eigvals_only=True)[0])/(2*pi)
            for m in (stiff, stiff_open)]


# ---- Thin lossless bar: closed form against the energy method
k31 = np.sqrt(d31**2/(s11*eps33))
speed = 1/np.sqrt(rho*s11)
cap_free = eps33*width*length/thick
fr = speed/(2*length)
target = k31**2/(1 - k31**2)
x_anti = brentq(lambda x: -x/np.tan(x) - target, pi/2, pi - 1e-9)
fa = fr*x_anti/(pi/2)

c_short, e31 = 1/s11, d31/s11
eps_clamp = eps33 - d31**2/s11
short, opened = bar_modes(c_short, e31, eps_clamp)
short_low, opened_low = bar_modes(c_short, e31, eps_clamp, degree=12)
assert abs(short[1]/fr - 1) < 1e-8
assert abs(opened[1]/fa - 1) < 1e-8
k_back = coupling_from(short[1], opened[1])
assert abs(k_back/k31 - 1) < 1e-6

# The relation must return any coupling that is put into the energy method
worst = 0.0
for k_in in (0.05, 0.2, 0.5, 0.8, 0.95):
    d_in = k_in*np.sqrt(s11*eps33)
    f_s, f_o = bar_modes(c_short, d_in/s11, eps33 - d_in**2/s11)
    assert f_s[1] < f_o[1] < 2*f_s[1]
    worst = max(worst, abs(coupling_from(f_s[1], f_o[1])/k_in - 1))
    if k_in == 0.05:
        small_k2 = pi**2/4*(f_o[1] - f_s[1])/f_s[1]
        assert abs(small_k2/k_in**2 - 1) < 5e-3
assert worst < 1e-6

# Driven response: admittance and stress profile
stiff, mass, g = bar_matrices(c_short, e31, rho, 20)
points, _, _, slopes = polynomials(20)
field = 1.0
worst_y = 0.0
for factor in (0.3, 0.9, 1.03, 1.4, 2.5, 3.2):
    om = 2*pi*factor*fr
    amp = np.linalg.solve(stiff - om**2*mass, g*field)
    charge = width*(g @ amp + eps_clamp*length*field)
    y_num = 1j*om*charge/(field*thick)
    worst_y = max(worst_y, abs(y_num/admittance(factor*fr) - 1))
    stress = c_short*(slopes @ amp)*2/length - e31*field
    phase = om/speed*length/2
    formula = d31*field/s11*(np.cos(phase*points)/np.cos(phase) - 1)
    assert np.max(abs(stress - formula)) < 1e-6*np.max(abs(formula))
assert worst_y < 1e-6

# Second active pair, near three times the fundamental
fr3, fa3 = short[3], opened[3]
x3 = pi/2*fa3/fr
assert abs(fr3/fr - 3) < 1e-7
assert abs(x3*np.tan(x3 - 3*pi/2)/target - 1) < 1e-5
k_false = coupling_from(fr3, fa3)
assert k_false < 0.5*k31

# ---- Finite width and thickness
fr_w, fa_w = plate_modes(width)
fr_w2, fa_w2 = plate_modes(width, 17, 7)
k_width = coupling_from(fr_w2, fa_w2)
k_width_shift = k_width - coupling_from(fr_w, fa_w)
assert abs(fr_w2/fr_w - 1) < 1e-5 and abs(fa_w2/fa_w - 1) < 1e-5


def inertia_shift(side, poisson, half_phase=pi/2):
    """Relative frequency shift by the kinetic energy of lateral motion.

    half_phase is pi*f*length/speed. The lateral strain is the Poisson
    strain plus the strain made by the field; the field part vanishes at
    resonance (half_phase = pi/2) and is present at antiresonance.
    """
    nodes, weights = leg.leggauss(30)
    angle = half_phase*nodes
    lateral = -poisson*np.cos(angle) + (1 + poisson)*np.cos(half_phase)
    ratio = (weights @ lateral**2)/(weights @ np.sin(angle)**2)
    return -(2*half_phase*side/length)**2*ratio/24


narrow = 0.05*length
nu12 = -s12/s11
fr_n, fa_n = plate_modes(narrow, 17, 7)
inertia_ratio_r = (fr_n/fr - 1)/inertia_shift(narrow, nu12)
inertia_ratio_a = (fa_n/fa - 1)/inertia_shift(narrow, nu12, x_anti)
assert abs(inertia_ratio_r - 1) < 0.03
assert abs(inertia_ratio_a - 1) < 0.03

# The error of k31 must vanish as the square of the width; the 5 % allowance
# covers the next power of width/length
k_error = coupling_from(fr_n, fa_n)/k31 - 1
k_error_half = coupling_from(*plate_modes(narrow/2, 17, 7))/k31 - 1
error_ratio = k_error/k_error_half
assert k_error < 0
assert abs(error_ratio/4 - 1) < 0.05

# ---- Losses
s_loss = s11*(1 - 1j/q_mech)
eps_loss = eps33*(1 - 1j*tan_diel)


def y_loss(freq):
    return admittance(freq, s_loss, eps_loss)


def peak(func, low, high):
    found = minimize_scalar(lambda f: -func(f), bounds=(low, high),
                            method="bounded", options={"xatol": 1e-3})
    assert low + 1 < found.x < high - 1
    return found.x


gap, middle = fa - fr, (fa + fr)/2
f_zmin = peak(lambda f: abs(y_loss(f)), fr - 0.6*gap, middle)
f_zmax = peak(lambda f: abs(1/y_loss(f)), middle, fa + 0.6*gap)
f_gmax = peak(lambda f: y_loss(f).real, fr - 0.6*gap, middle)
f_rmax = peak(lambda f: (1/y_loss(f)).real, middle, fa + 0.6*gap)
k_abs = coupling_from(f_zmin, f_zmax)
k_gr = coupling_from(f_gmax, f_rmax)
assert k_abs > k31
assert abs(k_gr - k31) < abs(k_abs - k31)

# ---- Stray capacitance in parallel
stray = 10e-12
fa_stray = brentq(lambda f: admittance(f).imag + 2*pi*f*stray,
                  fr*(1 + 1e-6), 1.5*fr)
k_stray = coupling_from(fr, fa_stray)
assert k_stray < k31

# ---- Silver electrodes on both faces (rough bulk density and modulus)
# Only the film stiffness along the length is counted. The films also resist
# lateral strain, which makes the fall of k31 smaller than computed here.
film, rho_film, young_film = 5e-6, 10500.0, 80e9
rho_eff = rho + 2*film*rho_film/thick
c_eff = c_short + 2*film*young_film/thick
f_s, f_o = bar_modes(c_short, e31, eps_clamp, rho_eff)
mass_shift = f_s[1]/fr - 1
assert abs(coupling_from(f_s[1], f_o[1])/k31 - 1) < 1e-6
f_s, f_o = bar_modes(c_eff, e31, eps_clamp, rho_eff)
both_shift = f_s[1]/fr - 1
k_film = coupling_from(f_s[1], f_o[1])
assert k_film < k31

# ---- Drive level at resonance (voltage amplitude, rough heat transfer)
volt, heat_coeff = 0.1, 10.0
phase = pi*f_gmax*length*np.sqrt(rho*s_loss)
stress_mid = abs(d31*volt/thick/s_loss*(1/np.cos(phase) - 1))
power = 0.5*volt**2*y_loss(f_gmax).real
surface = 2*(length*width + length*thick + width*thick)
warming = power/(heat_coeff*surface)

# ---- Output
show("Length", length*1e3, "mm")
show("Width", width*1e3, "mm")
show("Thickness", thick*1e3, "mm")
show("s11 at constant field", s11*1e12, "1e-12 m2/N")
show("s12 at constant field", s12*1e12, "1e-12 m2/N")
show("s13 at constant field", s13*1e12, "1e-12 m2/N")
show("d31", d31*1e12, "pC/N")
show("Relative permittivity at constant stress", eps_rel)
show("Density", rho, "kg/m3")
show("k31 from material constants", k31)
show("k31^2", k31**2)
show("k31^2/(1-k31^2)", target)
show("Bar wave speed", speed, "m/s")
show("Free capacitance", cap_free*1e9, "nF", 4)
show("Resonance fr", fr/1e3, "kHz", 6)
show("Antiresonance fa", fa/1e3, "kHz", 6)
show("Relative splitting (fa-fr)/fr", gap/fr)
show("Xa at antiresonance", x_anti, "rad", 6)
show("Energy method fr", short[1]/1e3, "kHz", 6)
show("Energy method fa", opened[1]/1e3, "kHz", 6)
show("fa shift, degree 12 to 20", opened[1] - opened_low[1], "Hz", 2)
show("k31 recovered from energy-method fr, fa", k_back)
show("Worst relative error of k31, 0.05 to 0.95", worst, "", 2)
show("k31 from small-splitting formula", np.sqrt(pi**2/4*gap/fr))
show("Second pair, resonance", fr3/1e3, "kHz", 6)
show("Second pair, antiresonance", fa3/1e3, "kHz", 6)
show("False k31 from second pair", k_false, "", 4)
show("Finite width: fr shift", 100*(fr_w2/fr - 1), "%", 3)
show("Finite width: fa shift", 100*(fa_w2/fa - 1), "%", 3)
show("Finite width: apparent k31", k_width)
show("Finite width: k31 basis shift", k_width_shift, "", 2)
show("Width l/20: fr shift, computed/estimated", inertia_ratio_r, "", 4)
show("Width l/20: fa shift, computed/estimated", inertia_ratio_a, "", 4)
show("Width l/20: error of k31", 100*k_error, "%", 3)
show("Error of k31, width l/20 over width l/40", error_ratio, "", 4)
show("Thickness inertia: fr shift",
     100*inertia_shift(thick, -s13/s11), "%", 2)
show("Mechanical quality factor", q_mech)
show("Dielectric loss tangent", tan_diel)
show("Frequency of minimum |Z|", f_zmin/1e3, "kHz", 6)
show("Frequency of maximum |Z|", f_zmax/1e3, "kHz", 6)
show("k31 from |Z| extrema", k_abs)
show("Frequency of maximum conductance", f_gmax/1e3, "kHz", 6)
show("Frequency of maximum resistance", f_rmax/1e3, "kHz", 6)
show("k31 from conductance and resistance maxima", k_gr)
show("Stray capacitance", stray*1e12, "pF")
show("k31 with stray capacitance", k_stray)
show("Silver film per face", film*1e6, "um")
show("Silver density", rho_film, "kg/m3")
show("Silver modulus", young_film/1e9, "GPa")
show("fr shift, film mass only", 100*mass_shift, "%", 3)
show("fr shift, film mass and stiffness", 100*both_shift, "%", 2)
show("k31 with film mass and lengthwise stiffness only", k_film)
show("Drive voltage amplitude", volt, "V")
show("Drive field amplitude", volt/thick*1e-5, "kV/cm", 3)
show("Peak stress at resonance", stress_mid/1e6, "MPa", 3)
show("Dissipated power", power*1e6, "uW", 3)
show("Heat transfer coefficient", heat_coeff, "W/(m2 K)")
show("Self-heating", warming, "K", 2)
print("success")
```

Running it gives:

```
Length: 20 mm
Width: 3 mm
Thickness: 0.5 mm
s11 at constant field: 16 1e-12 m2/N
s12 at constant field: -5.5 1e-12 m2/N
s13 at constant field: -7 1e-12 m2/N
d31: -170 pC/N
Relative permittivity at constant stress: 1700
Density: 7700 kg/m3
k31 from material constants: 0.34641
k31^2: 0.12
k31^2/(1-k31^2): 0.13636
Bar wave speed: 2849 m/s
Free capacitance: 1.806 nF
Resonance fr: 71.2254 kHz
Antiresonance fa: 74.9573 kHz
Relative splitting (fa-fr)/fr: 0.052396
Xa at antiresonance: 1.6531 rad
Energy method fr: 71.2254 kHz
Energy method fa: 74.9573 kHz
fa shift, degree 12 to 20: -1.7e-10 Hz
k31 recovered from energy-method fr, fa: 0.34641
Worst relative error of k31, 0.05 to 0.95: 2.5e-12
k31 from small-splitting formula: 0.35956
Second pair, resonance: 213.676 kHz
Second pair, antiresonance: 214.98 kHz
False k31 from second pair: 0.1222
Finite width: fr shift: -0.112 %
Finite width: fa shift: -0.227 %
Finite width: apparent k31: 0.34267
Finite width: k31 basis shift: -4.6e-11
Width l/20: fr shift, computed/estimated: 1.002
Width l/20: fa shift, computed/estimated: 1.002
Width l/20: error of k31: -0.118 %
Error of k31, width l/20 over width l/40: 4.007
Thickness inertia: fr shift: -0.0049 %
Mechanical quality factor: 75
Dielectric loss tangent: 0.02
Frequency of minimum |Z|: 71.165 kHz
Frequency of maximum |Z|: 75.0481 kHz
k31 from |Z| extrema: 0.35298
Frequency of maximum conductance: 71.2269 kHz
Frequency of maximum resistance: 74.9656 kHz
k31 from conductance and resistance maxima: 0.3467
Stray capacitance: 10 pF
k31 with stray capacitance: 0.34545
Silver film per face: 5 um
Silver density: 10500 kg/m3
Silver modulus: 80 GPa
fr shift, film mass only: -1.34 %
fr shift, film mass and stiffness: -0.081 %
k31 with film mass and lengthwise stiffness only: 0.34257
Drive voltage amplitude: 0.1 V
Drive field amplitude: 0.002 kV/cm
Peak stress at resonance: 0.203 MPa
Dissipated power: 29.6 uW
Heat transfer coefficient: 10 W/(m2 K)
Self-heating: 0.021 K
success
```
